# When does a current-driven memristor look inductive or capacitive?: test program

```python
"""Small-signal impedance of a current-driven memristor V=R(x)I, dx/dt=f(x,I).

Result under test, convention exp(+i w t), at a steady state with f_x < 0:
    Z(w) = R0 + a/(lam + i w),  lam = -f_x,  a = I0 R'(x0) f_I.
It is inductive (Im Z > 0) for a < 0 and capacitive for a > 0.
For a general law V(x,I), R0 becomes dV/dI at fixed x and I0 R' becomes dV/dx.
Thermal example: x = T (mean filament temperature), G = heat conductance,
C_TH = heat capacity, C_TH dT/dt = I V - G (T - TA). SI units internally.
Material parameters are rough typical values for tantalum-oxide filaments.
Thermal resistance at the filament/electrode interfaces is left out; it can
change the temperatures, impedances and capacitance limits strongly.
The oxide-sheath estimate keeps one axial mode, and the electrode estimate is
a static spreading resistance without heat capacity. Cell capacitances are
parallel-plate values; fringing fields raise that of the 100 nm cell by about
30% and lower its crossover frequency. The NDR model assumes a single filament
temperature; resolving the axial profile can make its slope positive.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import kv

KB_EV = const.k / const.e
TA = 300.0
RADIUS, LENGTH = 15e-9, 10e-9
AREA = np.pi * RADIUS**2
KAPPA, KAPPA_OX, KAPPA_EL = 1.5, 1.0, 50.0   # W/(m K): filament, oxide, electrode
HEAT_VOL = 3e6                               # J/(m3 K)
G = 12 * KAPPA * AREA / LENGTH
C_TH = HEAT_VOL * AREA * LENGTH
EPS_R = 25.0
HOP, ION_BARRIER, ATTEMPT = 0.5e-9, 1.0, 1e13  # m, eV, 1/s


def activated(r300, energy):
    return lambda T: r300 * np.exp(energy / KB_EV * (1 / T - 1 / TA))


def slope(fun, x, h):
    return (fun(x + h) - fun(x - h)) / (2 * h)


def ohmic(R):
    return lambda x, I: I * R(x)


def heating(voltage):
    return lambda T, I: (I * voltage(T, I) - G * (T - TA)) / C_TH


def steady(rate, I, lo=TA, hi=1000.0):
    return brentq(lambda x: rate(x, I), lo, hi, xtol=1e-12, rtol=1e-14)


def linear(voltage, rate, x, I, i_scale):
    """Frozen-state slope, coupling a and relaxation rate lam."""
    hx, hi = 1e-4 * max(1.0, abs(x)), 1e-4 * i_scale
    frozen = slope(lambda j: voltage(x, j), I, hi)
    v_x = slope(lambda y: voltage(y, I), x, hx)
    f_i = slope(lambda j: rate(x, j), I, hi)
    return frozen, v_x * f_i, -slope(lambda y: rate(y, I), x, hx)


def simulated(voltage, rate, x, I, omega, i_scale):
    """Impedance from the driven nonlinear equation by Fourier projection."""
    amp, n = 1e-3 * i_scale, 256
    phase = 2 * np.pi * (10 + np.arange(n) / n)
    sol = solve_ivp(lambda p, y: [rate(y[0], I + amp * np.cos(p)) / omega],
                    (0, 22 * np.pi), [x], method="DOP853", t_eval=phase,
                    rtol=1e-10, atol=1e-10, max_step=0.3)
    assert sol.success
    v = voltage(sol.y[0], I + amp * np.cos(phase))
    return 2 * np.mean(v * np.exp(-1j * phase)) / amp


def static_slope(voltage, rate, I, i_scale, lo=TA, hi=1000.0):
    return slope(lambda j: voltage(steady(rate, j, lo, hi), j), I, 1e-4 * i_scale)


def parallel(z1, z2):
    return z1 * z2 / (z1 + z2)


def distributed(R, I, omega, n):
    """Axial heat equation with cold ends: impedance and peak temperature."""
    lap = np.diag(-2 * np.ones(n)) + np.diag(np.ones(n-1), 1) + np.diag(np.ones(n-1), -1)
    lap[0, 0] = lap[-1, -1] = -3
    K = KAPPA * AREA / LENGTH * n**2 * lap
    uniform = np.linalg.solve(K, -1e-4 * np.ones(n)).mean()
    assert abs(uniform * G / 1e-4 - 1) < 1e-3   # lumped G from uniform heating
    u = np.zeros(n)
    for _ in range(30):
        jac = K + np.diag(I**2 * slope(R, TA + u, 0.01))
        step = np.linalg.solve(jac, -(K @ u + I**2 * R(TA + u)))
        u = u + step
        if np.max(abs(step)) < 1e-9:
            break
    assert np.max(abs(step)) < 1e-8
    d_r = slope(R, TA + u, 0.01)
    jac = K + np.diag(I**2 * d_r)
    assert np.linalg.eigvalsh(jac).max() < 0
    resp = np.linalg.solve(1j * omega * C_TH * np.eye(n) - jac, 2 * I * R(TA + u))
    return np.mean(R(TA + u)) + I * np.mean(d_r * resp), TA + u.max()


def changed_loss(R, I, omega, loss):
    """Lumped impedance when heat loss per kelvin is loss(i omega)."""
    g0 = np.real(loss(0j))
    T = brentq(lambda t: I**2 * R(t) - g0 * (t - TA), TA, 1000)
    d_r = slope(R, T, 0.01)
    return R(T) + 2*I**2*R(T)*d_r / (loss(1j*omega) - I**2*d_r + 1j*omega*C_TH)


def sheath_loss(s):
    q = np.sqrt((np.pi / LENGTH)**2 + s * HEAT_VOL / KAPPA_OX)
    z = q * RADIUS
    return G + 2 * np.pi * LENGTH * KAPPA_OX * z * kv(1, z) / kv(0, z)


def shunt_jacobian(R, T, V, cp):
    def rhs(v, t):
        return np.array([-v / R(t) / cp, (v**2 / R(t) - G * (t - TA)) / C_TH])
    return np.column_stack([slope(lambda v: rhs(v, T), V, 1e-4 * V),
                            slope(lambda t: rhs(V, t), T, 1e-2)])


def shunt_impedance(R, T, V, cp, omega):
    J = shunt_jacobian(R, T, V, cp)
    return np.linalg.solve(1j * omega * np.eye(2) - J, np.array([1 / cp, 0]))[0]


print(f"filament radius {RADIUS*1e9:.0f} nm, length {LENGTH*1e9:.0f} nm, ambient {TA:.0f} K")
print(f"heat conductivity: filament {KAPPA}, oxide {KAPPA_OX}, electrode {KAPPA_EL} W/(m K)")
print(f"volumetric heat capacity {HEAT_VOL/1e6:.1f} MJ/(m3 K)")
print(f"G {G*1e6:.4f} uW/K, C_th {C_TH*1e18:.3f} aJ/K, C_th/G {C_TH/G*1e12:.2f} ps")

cases = [("semiconducting", activated(4000.0, 0.05), 0.20e-3, -1),
         ("metallic", lambda T: 300.0 * (1 + 5e-4 * (T - TA)), 0.50e-3, 1)]
saved = {}
for name, R, I, expected in cases:
    volt = ohmic(R)
    rate = heating(volt)
    T = steady(rate, I)
    r0, a, lam = linear(volt, rate, T, I, I)
    z0, rp = r0 + a / lam, abs(a) / lam
    d_r = slope(R, T, 0.01)
    assert lam > 0 and np.sign(a) == expected
    ds = static_slope(volt, rate, I, I)
    assert abs(ds / z0 - 1) < 1e-5
    assert abs(R(T) * (G + I**2*d_r) / (G - I**2*d_r) / ds - 1) < 1e-5
    sims = []
    for factor in (0.5, 1.0, 2.0):
        w = factor * lam
        zs = simulated(volt, rate, T, I, w, I)
        assert abs(zs - (r0 + a / (lam + 1j*w))) < 1e-4 * rp
        circuit = (z0 + parallel(rp, 1j*w*rp/lam) if a < 0
                   else r0 + parallel(rp, a / (1j*w)))
        assert abs(zs - circuit) < 1e-4 * rp
        assert np.sign(zs.imag) == np.sign(R(T) - ds)
        sims.append(zs)
    assert abs(sims[1].imag) > max(abs(sims[0].imag), abs(sims[2].imag))
    print(f"[{name}] R(300 K) {R(TA):.0f} ohm, I {I*1e3:.2f} mA")
    print(f"  T {T:.2f} K, V {I*R(T):.4f} V, power {I*I*R(T)*1e6:.2f} uW")
    print(f"  R0 {r0:.2f} ohm, dR/dT {d_r:.4f} ohm/K, I^2 dR/dT {I*I*d_r*1e6:.4f} uW/K")
    print(f"  lambda {lam:.4e} 1/s, lambda/2pi {lam/2/np.pi/1e9:.3f} GHz")
    print(f"  a {a:.4e} ohm/s, a/lambda {a/lam:.2f} ohm")
    print(f"  Z(0) {z0:.2f} ohm; slope from steady states {ds:.2f} ohm")
    print(f"  simulated Z at lambda: {sims[1].real:.2f} {sims[1].imag:+.2f}i ohm")
    print(f"  simulated Im Z at lambda/2, 2 lambda: {sims[0].imag:.2f}, {sims[2].imag:.2f} ohm")
    if a < 0:
        print(f"  circuit: Rp {rp:.2f} ohm, L {rp/lam*1e9:.3f} nH")
        print(f"  magnetic inductance scale mu0*length {const.mu_0*LENGTH*1e15:.2f} fH")
    else:
        print(f"  circuit: Rp {rp:.2f} ohm, C {1/a*1e12:.4f} pF")
    coarse, _ = distributed(R, I, lam, 60)
    fine, peak = distributed(R, I, lam, 120)
    fine0, _ = distributed(R, I, 0.0, 120)
    assert abs(fine - coarse) < 1e-3 * abs(fine)
    kappa_e = np.pi**2/3 * KB_EV**2 * LENGTH/(R(T)*AREA) * T
    losses = {"oxide sheath": sheath_loss,
              "electrode heating": lambda s: 1/(1/G + 1/(8*KAPPA_EL*RADIUS)),
              "electronic heat": lambda s: G * (1 + kappa_e / KAPPA)}
    variants = {"axial profile": (fine0.real, fine.imag)}
    for label, loss in losses.items():
        variants[label] = (changed_loss(R, I, 0.0, loss).real,
                           changed_loss(R, I, lam, loss).imag)
    print("  neglected effects: Z(0), Im Z at the same frequency, ohm")
    for label, (zdc, imag) in variants.items():
        assert np.sign(imag) == -expected
        print(f"    {label}: {zdc:.2f}, {imag:.2f}")
    print(f"  mesh shift 60 to 120 cells {abs(fine-coarse):.4f} ohm; peak T {peak:.1f} K")
    field = I * R(T) / LENGTH
    ion = ATTEMPT * np.exp(-(ION_BARRIER - field*HOP/2) / (KB_EV*peak))
    print(f"  field {field/1e8:.3f} MV/cm; ion hop rate with cold ends about {ion:.1g} 1/s")
    saved[name] = (R, I, T, r0, a, lam, z0)

# Field-dependent hopping: I = (Vs/R) sinh(V/Vs), with Vs set by hop length.
R, I, T, r0, a, lam, z0 = saved["semiconducting"]
def hopping_voltage(t, j):
    vs = 2 * KB_EV * t * LENGTH / HOP
    return vs * np.arcsinh(j * R(t) / vs)
hop_rate = heating(hopping_voltage)
th = steady(hop_rate, I)
rf, ah, lh = linear(hopping_voltage, hop_rate, th, I, I)
zh = simulated(hopping_voltage, hop_rate, th, I, lam, I)
assert abs(zh - (rf + ah / (lh + 1j*lam))) < 1e-4 * abs(ah / lh)
hs = static_slope(hopping_voltage, hop_rate, I, I)
assert abs(hs / (rf + ah/lh) - 1) < 1e-5 and hs < rf and zh.imag > 0
print(f"hopping law: V/I {hopping_voltage(th,I)/I:.2f}, frozen slope {rf:.2f} ohm")
print(f"hopping law: Z(0) {hs:.2f}, Im Z at base lambda {zh.imag:.2f} ohm")
pf = np.sqrt(const.e * I*R(T)/LENGTH / (np.pi*const.epsilon_0*EPS_R))
print(f"Poole-Frenkel lowering {pf:.3f} eV (relative permittivity {EPS_R:.0f})")

# Geometric capacitance: independent two-variable circuit against closed forms.
V = I * R(T)
c_crit = abs(a) / lam**2 / z0**2
low = 1e-3 * lam
assert shunt_impedance(R, T, V, 0.95*c_crit, low).imag > 0
assert shunt_impedance(R, T, V, 1.05*c_crit, low).imag < 0
c_small, c_large = [const.epsilon_0*EPS_R*w*w/LENGTH for w in (100e-9, 1e-6)]
wc = np.sqrt(abs(a)/c_small - (r0*lam + a)**2) / r0
root = brentq(lambda w: shunt_impedance(R, T, V, c_small, w).imag, 0.1*wc, 5*wc)
assert abs(root / wc - 1) < 1e-4
assert all(shunt_impedance(R, T, V, c_large, w).imag < 0
           for w in lam*np.logspace(-3, 2, 60))
print(f"critical shunt {c_crit*1e15:.3f} fF; 100 nm cell {c_small*1e15:.3f} fF,"
      f" 1 um cell {c_large*1e15:.2f} fF")
print(f"100 nm cell: inductive-to-capacitive crossover {root/2/np.pi/1e9:.2f} GHz")

# Negative differential resistance: voltage drive and shunted current drive.
Rn, In = activated(1e5, 0.25), 80e-6
vn = ohmic(Rn)
fn = heating(vn)
Tn = steady(fn, In)
rn, an, ln = linear(vn, fn, Tn, In, In)
zn, Vn = rn + an/ln, In*Rn(Tn)
growth = slope(lambda t: fn(t, Vn/Rn(t)), Tn, 0.01)
assert zn < 0 and growth > 0 and abs(growth / (-ln*zn/rn) - 1) < 1e-4
cn = 1 / (ln * abs(zn))
assert np.linalg.eigvals(shunt_jacobian(Rn, Tn, Vn, 0.95*cn)).real.max() < 0
assert np.linalg.eigvals(shunt_jacobian(Rn, Tn, Vn, 1.05*cn)).real.max() > 0
print(f"NDR model (100 kohm at 300 K, 0.25 eV, {In*1e6:.0f} uA): T {Tn:.2f} K")
print(f"NDR model: R0 {rn:.1f}, Z(0) {zn:.1f} ohm; shunt stability limit {cn*1e15:.4f} fF")
print(f"NDR model: voltage-driven growth rate {growth:.4e} 1/s")

# Dimensionless bipolar memristor: reversing bias must reverse the reactance.
volt_b = ohmic(lambda x: 2 + x)
rate_b = lambda x, i: np.tanh(i) - x - 0.2*x**3
for bias in (-0.7, 0.0, 0.7):
    xb = steady(rate_b, bias, -2, 2)
    rb, ab, lb = linear(volt_b, rate_b, xb, bias, 1.0)
    zb = simulated(volt_b, rate_b, xb, bias, lb, 1.0)
    assert abs(zb - (rb + ab/(lb + 1j*lb))) < 1e-4
    if bias:
        db = static_slope(volt_b, rate_b, bias, 1.0, -2, 2)
        assert np.sign(zb.imag) == np.sign(rb - db) == -np.sign(bias)
    else:
        assert abs(zb.imag) < 1e-5
    print(f"bipolar model, I {bias:+.1f}: Im Z {zb.imag:+.5f} (dimensionless)")

print("done: every assertion held")
```

Printed output:

```
filament radius 15 nm, length 10 nm, ambient 300 K
heat conductivity: filament 1.5, oxide 1.0, electrode 50.0 W/(m K)
volumetric heat capacity 3.0 MJ/(m3 K)
G 1.2723 uW/K, C_th 21.206 aJ/K, C_th/G 16.67 ps
[semiconducting] R(300 K) 4000 ohm, I 0.20 mA
  T 382.77 K, V 0.5266 V, power 105.31 uW
  R0 2632.84 ohm, dR/dT -10.4266 ohm/K, I^2 dR/dT -0.4171 uW/K
  lambda 7.9668e+10 1/s, lambda/2pi 12.679 GHz
  a -1.0356e+14 ohm/s, a/lambda -1299.94 ohm
  Z(0) 1332.90 ohm; slope from steady states 1332.90 ohm
  simulated Z at lambda: 1982.87 +649.97i ohm
  simulated Im Z at lambda/2, 2 lambda: 519.98, 519.98 ohm
  circuit: Rp 1299.94 ohm, L 16.317 nH
  magnetic inductance scale mu0*length 12.57 fH
  neglected effects: Z(0), Im Z at the same frequency, ohm
    axial profile: 1567.89, 552.97
    oxide sheath: 1511.49, 600.68
    electrode heating: 1195.32, 646.28
    electronic heat: 1357.71, 647.98
  mesh shift 60 to 120 cells 0.9146 ohm; peak T 417.8 K
  field 0.527 MV/cm; ion hop rate with cold ends about 1e+01 1/s
[metallic] R(300 K) 300 ohm, I 0.50 mA
  T 360.74 K, V 0.1546 V, power 77.28 uW
  R0 309.11 ohm, dR/dT 0.1500 ohm/K, I^2 dR/dT 0.0375 uW/K
  lambda 5.8232e+10 1/s, lambda/2pi 9.268 GHz
  a 1.0933e+12 ohm/s, a/lambda 18.77 ohm
  Z(0) 327.88 ohm; slope from steady states 327.88 ohm
  simulated Z at lambda: 318.50 -9.39i ohm
  simulated Im Z at lambda/2, 2 lambda: -7.51, -7.51 ohm
  circuit: Rp 18.77 ohm, C 0.9147 pF
  neglected effects: Z(0), Im Z at the same frequency, ohm
    axial profile: 328.18, -9.22
    oxide sheath: 321.97, -7.02
    electrode heating: 334.17, -11.30
    electronic heat: 321.74, -7.09
  mesh shift 60 to 120 cells 0.0070 ohm; peak T 391.8 K
  field 0.155 MV/cm; ion hop rate with cold ends about 2 1/s
hopping law: V/I 2582.46, frozen slope 2457.18 ohm
hopping law: Z(0) 1299.75, Im Z at base lambda 578.57 ohm
Poole-Frenkel lowering 0.110 eV (relative permittivity 25)
critical shunt 9.184 fF; 100 nm cell 0.221 fF, 1 um cell 22.14 fF
100 nm cell: inductive-to-capacitive crossover 40.85 GHz
NDR model (100 kohm at 300 K, 0.25 eV, 80 uA): T 374.09 K
NDR model: R0 14729.7, Z(0) -3113.1 ohm; shunt stability limit 2.1112 fF
NDR model: voltage-driven growth rate 3.2158e+10 1/s
bipolar model, I -0.7: Im Z +0.18615 (dimensionless)
bipolar model, I +0.0: Im Z -0.00000 (dimensionless)
bipolar model, I +0.7: Im Z -0.18615 (dimensionless)
done: every assertion held
```
